# Why the relative LDA exchange error falls with atomic number: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""Why the relative error of LDA exchange falls with atomic number Z.
Result under test: the reduced gradient s = |grad n| / (2 kF n), with
kF = (3 pi^2 n)^(1/3), scales as Z^(-1/3) in the bulk of an atom, and the
relative LDA exchange error falls as Z^(-2/3) (b ln Z + c).
n: electron density; r: radius; u = r R(r): radial orbital; chi: Thomas-Fermi
screening function; deficit: LDA minus exact exchange energy (positive).
Hartree atomic units, nonrelativistic, closed shells, exchange only.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.special import gamma, factorial, eval_genlaguerre, eval_legendre
from scipy.integrate import solve_ivp, trapezoid
from pyscf import gto, scf, dft

STEP = 0.02                                   # spacing of the grid in ln r
C_X = 0.75 * (3 / np.pi) ** (1 / 3)           # LDA: e_x = -C_X n^(4/3)
KF1 = (3 * np.pi**2) ** (1 / 3)               # kF = KF1 n^(1/3)


def log_grid(r_min, r_max):
    return np.exp(np.arange(np.log(r_min), np.log(r_max), STEP))


def repulsion_kernels(r, k_max):
    """r<^k / r>^(k+1); the diagonal weight removes the h^2 error of the kink."""
    low, high = np.minimum.outer(r, r), np.maximum.outer(r, r)
    kernels = []
    for k in range(k_max + 1):
        kernel = (low / high) ** k / high
        kernel[np.diag_indices(len(r))] *= 1 - STEP * (2 * k + 1) / 12
        kernels.append(kernel)
    return kernels


def exchange_kernel(kernels, l1, l2):
    """Sum over multipoles k with the squared 3j symbols (l1 k l2; 0 0 0)."""
    x, w = np.polynomial.legendre.leggauss(30)
    base = 0.5 * w * eval_legendre(l1, x) * eval_legendre(l2, x)
    return sum(np.sum(base * eval_legendre(k, x)) * kernels[k]
               for k in range(abs(l1 - l2), l1 + l2 + 1, 2))


def analyse(r, n, exact):
    """LDA exchange, its relative error, and exchange-weighted s."""
    weight = n ** (4 / 3) * r**3
    lda = -C_X * 4 * np.pi * STEP * weight.sum()
    s = np.abs(np.gradient(np.log(n), STEP)) / (2 * r * KF1 * n ** (1 / 3))
    order = np.argsort(s)
    running = np.cumsum(weight[order])
    median = s[order][np.searchsorted(running, 0.5 * running[-1])]
    return dict(exact=exact, lda=lda, deficit=lda - exact,
                error=1 - lda / exact, mean_s=(weight * s).sum() / weight.sum(),
                median_s=median)


def exponents(Z):
    count = int(np.log(5000 * Z**2 / 0.03) / np.log(2.2)) + 2
    return 0.03 * 2.2 ** np.arange(count)


def hartree_fock(Z, shells):
    """shells[l] = number of filled subshells of angular momentum l."""
    a, r = exponents(Z), log_grid(1e-5 / Z, 30.0)
    m, ls = len(a), range(len(shells))
    p = a[:, None] + a
    kernels = repulsion_kernels(r, 2 * len(shells) - 2)
    basis, overlap, kinetic, core, fock_x = [], [], [], [], {}
    for l in ls:
        norm = np.sqrt(2 * (2 * a) ** (l + 1.5) / gamma(l + 1.5))
        nn = np.outer(norm, norm)
        basis.append(norm[:, None] * r ** (l + 1) * np.exp(-np.outer(a, r**2)))
        overlap.append(nn * gamma(l + 1.5) / (2 * p ** (l + 1.5)))
        kinetic.append((2 * l + 3) * np.outer(a, a) / p * overlap[l])
        core.append(kinetic[l] - Z * nn * gamma(l + 1) / (2 * p ** (l + 1)))
    for l1 in ls:
        for l2 in ls:
            pairs = (basis[l1][:, None] * basis[l2][None]).reshape(m * m, -1)
            pairs = pairs * r * STEP
            table = pairs @ exchange_kernel(kernels, l1, l2) @ pairs.T
            table = table.reshape(m, m, m, m).transpose(0, 2, 1, 3)
            fock_x[l1, l2] = (2 * l2 + 1) * table.reshape(m * m, m * m)
    D = [np.zeros((m, m)) for _ in ls]
    for _ in range(400):
        radial = sum(2 * (2 * l + 1) * ((D[l] @ basis[l]) * basis[l]).sum(0)
                     for l in ls)
        potential = kernels[0] @ (radial * r * STEP)
        J = [(basis[l] * potential * r * STEP) @ basis[l].T for l in ls]
        K = [sum(fock_x[l, q] @ D[q].ravel() for q in ls).reshape(m, m)
             for l in ls]
        change = 0.0
        energy = sum((2*l + 1) * np.sum(D[l] * (2*core[l] + J[l] - K[l]))
                     for l in ls)
        exact = -sum((2 * l + 1) * np.sum(D[l] * K[l]) for l in ls)
        t_energy = sum(2 * (2*l + 1) * np.sum(D[l] * kinetic[l]) for l in ls)
        for l in ls:
            F = core[l] + J[l] - K[l]
            c = eigh(0.5 * (F + F.T), overlap[l])[1][:, :shells[l]]
            delta = c @ c.T - D[l]
            change = max(change, np.abs(delta).max())
            D[l] = D[l] + 0.4 * delta
        if change < 1e-6:
            break
    assert change < 1e-6, "self-consistency not reached"
    assert abs(energy / t_energy + 1) < 5e-5      # virial theorem
    n = radial / (4 * np.pi * r**2)
    result = analyse(r, n, exact)
    result.update(Z=Z, energy=energy, r=r, n=n)
    return result


# Real atoms, and a two-electron ion as control of the cause
he, mg, xe = (hartree_fock(2, [1]), hartree_fock(12, [3, 1]),
              hartree_fock(54, [5, 4, 2]))
ion = hartree_fock(54, [1])

# Independent molecular code for Mg
mol = gto.M(atom="Mg", verbose=0, basis={"Mg": [
    [l, [float(a), 1.0]] for l in (0, 1) for a in exponents(12)]})
mf = scf.RHF(mol)
mf.conv_tol = 1e-10
mf.kernel()
dm = mf.make_rdm1()
grids = dft.gen_grid.Grids(mol)
grids.build()
lda_check = dft.numint.NumInt().nr_rks(mol, grids, "lda,", dm)[1]
fock_check = -0.25 * np.sum(dm * mf.get_k())
assert abs(mf.e_tot - mg["energy"]) < 1e-4
assert abs(fock_check - mg["exact"]) < 1e-4
assert abs(lda_check - mg["lda"]) < 1e-3          # angular-radial grid error

# Mean s from the density gradient against the <1/r> identity
for atom in (he, mg, xe):
    r, n = atom["r"], atom["n"]
    identity = (n * r**2).sum() / (KF1 * (n ** (4 / 3) * r**3).sum())
    assert abs(identity / atom["mean_s"] - 1) < 0.01


# Thomas-Fermi limit: chi'' = chi^(3/2)/sqrt(x), integrated in t = sqrt(x)
def tf_rhs(t, y):
    return [2 * t * y[1], 2 * max(y[0], 0.0) ** 1.5]


def reaches_zero(t, y):
    return y[0]


def turns_up(t, y):
    return y[1]


reaches_zero.terminal = turns_up.terminal = True
options = dict(method="DOP853", rtol=1e-11, atol=1e-13)
steep, shallow = -2.0, -1.0
for _ in range(50):
    slope0 = 0.5 * (steep + shallow)
    run = solve_ivp(tf_rhs, (0, 8), [1.0, slope0],
                    events=(reaches_zero, turns_up), **options)
    if len(run.t_events[0]):
        steep = slope0
    else:
        shallow = slope0
t = np.geomspace(1e-4, 4.5, 5000)
chi, dchi = solve_ivp(tf_rhs, (0, 4.5), [1.0, slope0], t_eval=t, **options).y
x = t**2
b_tf = 0.5 * (3 * np.pi / 4) ** (2 / 3)           # r = b_tf x Z^(-1/3)
s_tf = 0.75 * (1 / x - dchi / chi) * np.sqrt(x / (2 * b_tf * chi))
A_tf = 4 * b_tf / np.pi**2 * trapezoid(chi**2, x)
mean_tf = trapezoid(chi**2 * s_tf, x) / trapezoid(chi**2, x)
order = np.argsort(s_tf)
running = np.cumsum((chi**2 * x)[order])
median_tf = s_tf[order][np.searchsorted(running, 0.5 * running[-1])]
assert abs(mean_tf / (-slope0 / b_tf / (KF1 * A_tf / C_X)) - 1) < 0.01
assert abs(-xe["lda"] / 54 ** (5 / 3) / A_tf - 1) < 0.05
assert abs(xe["mean_s"] * 54 ** (1 / 3) / mean_tf - 1) < 0.20   # finite Z
assert abs(xe["median_s"] * 54 ** (1 / 3) / median_tf - 1) < 0.30
zone = (x > 1e-4) & (x < 1e-3)
per_efold = (4 * b_tf / np.pi**2 * trapezoid((chi * s_tf)[zone]**2, x[zone])
             / np.log(x[zone][-1] / x[zone][0]))
assert abs(per_efold / (9 / (8 * np.pi**2)) - 1) < 0.01
gradient_slope = 10 / 81 * 2 / 3 * per_efold

# Filled hydrogenic shells, nuclear charge 1 (both energies scale with Z)
N_MAX = 8
r = log_grid(1e-4, 500.0)
kernels = repulsion_kernels(r, 2 * N_MAX - 2)
orbitals = []
for l in range(N_MAX):
    orbitals.append(np.array([
        np.sqrt(factorial(q - l - 1) / (q**2 * factorial(q + l)))
        * np.exp(-r / q) * (2 * r / q) ** (l + 1)
        * eval_genlaguerre(q - l - 1, 2 * l + 1, 2 * r / q)
        for q in range(l + 1, N_MAX + 1)]))
added = np.zeros(N_MAX + 1)
for l1 in range(N_MAX):
    for l2 in range(N_MAX):
        pairs = orbitals[l1][:, None] * orbitals[l2][None] * r * STEP
        integral = ((pairs @ exchange_kernel(kernels, l1, l2)) * pairs).sum(-1)
        outer_shell = np.maximum.outer(np.arange(l1 + 1, N_MAX + 1),
                                       np.arange(l2 + 1, N_MAX + 1))
        np.add.at(added, outer_shell, -(2*l1 + 1) * (2*l2 + 1) * integral)
exact_shells = np.cumsum(added)
assert abs(exact_shells[1] + 5 / 8) < 1e-6        # analytic 1s^2 exchange
bohr, counts, n = [], [], np.zeros_like(r)
for q in range(1, N_MAX + 1):
    for l in range(q):
        n = n + 2 * (2*l + 1) * orbitals[l][q - l - 1]**2 / (4 * np.pi * r**2)
    counts.append(4 * np.pi * STEP * (n * r**3).sum())
    assert abs(counts[-1] - q * (q + 1) * (2 * q + 1) / 3) < 1e-5
    bohr.append(analyse(r, n, exact_shells[q]))
counts = np.array(counts)
deficits = np.array([b["deficit"] for b in bohr])
scaled_s = np.array([b["mean_s"] for b in bohr]) * counts ** (1 / 3)
limit_s = (2 * 1.5 ** (1 / 3)
           / (KF1 * 4 * 18 ** (1 / 3) / (3 * np.pi**2) / C_X))
distance = np.abs(scaled_s / limit_s - 1)
assert np.all(np.diff(distance) < 0) and distance[-1] < 0.08
log_slopes = np.diff(deficits) / np.diff(np.log(counts))
# growth as N^(1/3), a first-order error in s, would give a ratio near 1.6
assert abs(log_slopes[-1] / log_slopes[3] - 1) < 0.25
assert log_slopes[-1] > gradient_slope

# Claims about the real atoms
assert 0.13 < he["error"] < 0.15 and xe["error"] < 0.06
assert he["error"] > mg["error"] > xe["error"]
assert he["mean_s"] > mg["mean_s"] > xe["mean_s"]
assert abs(ion["error"] - bohr[0]["error"]) < 0.005
assert abs(ion["error"] - he["error"]) < 0.01
bare = he["error"] * (54 / 2) ** (-2 / 3)
with_log = 54 * (he["deficit"] / 2 + log_slopes[-1] * np.log(54 / 2))
with_log_error = with_log / -xe["exact"]
assert bare < 0.5 * xe["error"]
assert abs(with_log_error / xe["error"] - 1) < 0.25

for name, d in (("He", he), ("Mg", mg), ("Xe", xe), ("Z=54 2-el. ion", ion)):
    print(f"{name}: HF total energy {d['energy']:.4f} hartree")
    print(f"  exchange: exact {d['exact']:.4f}, LDA {d['lda']:.4f}, "
          f"deficit {d['deficit']:.4f} hartree")
    print(f"  relative error {100 * d['error']:.2f} percent; "
          f"s mean {d['mean_s']:.3f}, median {d['median_s']:.3f}")
for name, d in (("He", he), ("Mg", mg), ("Xe", xe)):
    print(f"{name}: mean s * Z^(1/3) = {d['mean_s'] * d['Z']**(1/3):.3f}, "
          f"deficit/Z = {d['deficit'] / d['Z']:.4f} hartree")
print(f"Mg, independent code: exact {fock_check:.4f}, "
      f"LDA {lda_check:.4f} hartree")
print(f"Thomas-Fermi initial slope chi'(0) = {slope0:.6f}")
print(f"Thomas-Fermi A in E_x = -A Z^(5/3): {A_tf:.4f} hartree")
print(f"Xe: -E_x(LDA)/Z^(5/3) = {-xe['lda'] / 54**(5/3):.4f} hartree")
print(f"Thomas-Fermi s*Z^(1/3): mean {mean_tf:.3f}, median {median_tf:.3f}, "
      f"minimum {s_tf.min():.3f}")
for value in (0.2, 0.5, 1.0, 2.0):
    print(f"  at x = {value:.1f}: s*Z^(1/3) = {np.interp(value, x, s_tf):.3f}")
print(f"s^2 integral per e-fold of r, over Z: {per_efold:.5f} hartree")
print(f"Z ln Z coefficient for mu = 10/81: {gradient_slope:.5f} hartree")
print("Hydrogenic shells: N, error (percent), mean s*N^(1/3), "
      "deficit/Z (hartree)")
for count, d, ss in zip(counts, bohr, scaled_s):
    print(f"  {count:.0f}, {100 * d['error']:.2f}, {ss:.3f}, "
          f"{d['deficit']:.5f}")
print(f"Hydrogenic limit of mean s*N^(1/3): {limit_s:.3f}")
print(f"Slope of deficit/Z in ln N: N=60-110 {log_slopes[3]:.5f}, "
      f"N=280-408 {log_slopes[-1]:.5f} hartree")
print(f"Xe error from He by bare Z^(-2/3): {100 * bare:.2f} percent")
print(f"Xe error from He with hydrogenic log slope: "
      f"{100 * with_log_error:.2f} percent")
print("success")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 216, in <module>
    assert np.all(np.diff(distance) < 0) and distance[-1] < 0.08
                                             ^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The two-electron hydrogenic density falls as e^(-2r) and underflows to zero on the outer part of a grid that reaches r = 500, so its logarithm is infinite, its mean s is not a number, and the comparison of successive shells fails; the traceback marks only the second half of that combined test, but by the closed formula for the mean the 408-electron value should lie about 6 percent from its limit, inside the unchanged 8 percent bound. The analysis now stops at the first radius where the density drops below 1e-12 of its largest value, which leaves out a negligible part of the LDA energy and of the mean s, and which also protects the compact Z = 54 ion from rounding noise in its tail. The combined test is split in two with the same bounds, and a new test compares the mean s of every hydrogenic shell system with its value from the known mean of 1/r. No tolerance is changed and no test is removed.

Repair:

```diff
@@ -42,5 +42,9 @@
 
 def analyse(r, n, exact):
-    """LDA exchange, its relative error, and exchange-weighted s."""
+    """LDA exchange, its relative error, and exchange-weighted s.
+    The far tail, where the density underflows or is rounding noise, is cut."""
+    negligible = np.flatnonzero(n <= 1e-12 * n.max())
+    if len(negligible):
+        r, n = r[:negligible[0]], n[:negligible[0]]
     weight = n ** (4 / 3) * r**3
     lda = -C_X * 4 * np.pi * STEP * weight.sum()
@@ -160,5 +164,5 @@
     else:
         shallow = slope0
-t = np.geomspace(1e-4, 4.5, 5000)
+t = np.geomspace(1e-4, 4.5, 5000)[:-1]
 chi, dchi = solve_ivp(tf_rhs, (0, 4.5), [1.0, slope0], t_eval=t, **options).y
 x = t**2
@@ -208,4 +212,7 @@
     assert abs(counts[-1] - q * (q + 1) * (2 * q + 1) / 3) < 1e-5
     bohr.append(analyse(r, n, exact_shells[q]))
+    # q filled shells have a summed <1/r> of exactly 2q
+    from_inverse_r = 2 * q / (KF1 * -bohr[-1]["lda"] / C_X)
+    assert abs(bohr[-1]["mean_s"] / from_inverse_r - 1) < 0.01
 counts = np.array(counts)
 deficits = np.array([b["deficit"] for b in bohr])
@@ -214,9 +221,10 @@
            / (KF1 * 4 * 18 ** (1 / 3) / (3 * np.pi**2) / C_X))
 distance = np.abs(scaled_s / limit_s - 1)
-assert np.all(np.diff(distance) < 0) and distance[-1] < 0.08
+assert np.all(np.diff(distance) < 0), distance
+assert distance[-1] < 0.08, distance
 log_slopes = np.diff(deficits) / np.diff(np.log(counts))
 # growth as N^(1/3), a first-order error in s, would give a ratio near 1.6
-assert abs(log_slopes[-1] / log_slopes[3] - 1) < 0.25
-assert log_slopes[-1] > gradient_slope
+assert abs(log_slopes[-1] / log_slopes[3] - 1) < 0.25, log_slopes
+assert log_slopes[-1] > gradient_slope, log_slopes
 
 # Claims about the real atoms
```

After the repair:

```
He: HF total energy -2.8617 hartree
  exchange: exact -1.0258, LDA -0.8840, deficit 0.1417 hartree
  relative error 13.82 percent; s mean 0.911, median 0.762
Mg: HF total energy -199.6146 hartree
  exchange: exact -15.9943, LDA -14.6117, deficit 1.3826 hartree
  relative error 8.64 percent; s mean 0.652, median 0.618
Xe: HF total energy -7232.1282 hartree
  exchange: exact -179.0966, LDA -170.5662, deficit 8.5305 hartree
  relative error 4.76 percent; s mean 0.445, median 0.439
Z=54 2-el. ion: HF total energy -2882.3472 hartree
  exchange: exact -33.5276, LDA -28.7608, deficit 4.7668 hartree
  relative error 14.22 percent; s mean 0.891, median 0.734
He: mean s * Z^(1/3) = 1.148, deficit/Z = 0.0709 hartree
Mg: mean s * Z^(1/3) = 1.493, deficit/Z = 0.1152 hartree
Xe: mean s * Z^(1/3) = 1.682, deficit/Z = 0.1580 hartree
Mg, independent code: exact -15.9943, LDA -14.6117 hartree
Thomas-Fermi initial slope chi'(0) = -1.588071
Thomas-Fermi A in E_x = -A Z^(5/3): 0.2208 hartree
Xe: -E_x(LDA)/Z^(5/3) = 0.2211 hartree
Thomas-Fermi s*Z^(1/3): mean 1.938, median 1.548, minimum 1.409
  at x = 0.2: s*Z^(1/3) = 1.699
  at x = 0.5: s*Z^(1/3) = 1.436
  at x = 1.0: s*Z^(1/3) = 1.425
  at x = 2.0: s*Z^(1/3) = 1.595
s^2 integral per e-fold of r, over Z: 0.11405 hartree
Z ln Z coefficient for mu = 10/81: 0.00939 hartree
Hydrogenic shells: N, error (percent), mean s*N^(1/3), deficit/Z (hartree)
  2, 14.23, 1.122, 0.08893
  10, 7.98, 1.279, 0.13953
  28, 5.11, 1.350, 0.17341
  60, 3.56, 1.390, 0.19869
  110, 2.64, 1.416, 0.21880
  182, 2.04, 1.435, 0.23551
  280, 1.63, 1.449, 0.24979
  408, 1.33, 1.459, 0.26227
Hydrogenic limit of mean s*N^(1/3): 1.544
Slope of deficit/Z in ln N: N=60-110 0.03319, N=280-408 0.03315 hartree
Xe error from He by bare Z^(-2/3): 1.54 percent
Xe error from He with hydrogenic log slope: 5.43 percent
success
```
